# Chemical Potential of a GaAs Subband at 0 K and 300 K: a program that tests the result

```python
"""
Chemical potential of a two-dimensional electron gas at fixed sheet density.

Result under test, for one parabolic spin-degenerate subband:
    mu(T) = E0 + kT ln(1 - exp(-E0/kT)),   E0 = n / D,   D = m / (pi hbar^2)
n  : electrons per area          m  : effective mass
D  : states per energy and area  E0 : Fermi energy at zero temperature
mu : chemical potential, measured from the subband bottom
x  : E0/kT                       eta: mu/kT
Energies are in meV throughout; lengths are in metres inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * const.e                      # joules per meV
K_B = const.k / MEV                       # meV per kelvin
mass_ratio = 0.067
mass = mass_ratio * const.m_e
density_cm2 = 1e12
density = density_cm2 * 1e4               # per square metre
T_room = 300.0

dos = mass / (np.pi * const.hbar**2) * MEV    # per meV per square metre
E0 = density / dos


def mu_formula(T):
    kT = K_B * T
    return E0 + kT * np.log(-np.expm1(-E0 / kT))


# Explicit plane-wave states of a periodic square, grouped by i^2 + j^2.
side = 2e-6
electrons = density * side**2
level_unit = const.hbar**2 * (2 * np.pi / side)**2 / (2 * mass) / MEV
index = np.arange(-700, 701)
squares = (index[:, None]**2 + index[None, :]**2).ravel()
states = 2 * np.bincount(squares)         # factor 2 for spin
levels = level_unit * np.arange(states.size)


def electrons_in_square(mu, T):
    return np.sum(states * expit((mu - levels) / (K_B * T)))


def mu_from_states(T):
    return brentq(lambda mu: electrons_in_square(mu, T) - electrons,
                  -500.0, 200.0, xtol=1e-10)


# Zero temperature: fill the lowest states one by one.
# The tolerance allows for the uneven number of lattice points in a circle.
E0_filled = levels[np.searchsorted(np.cumsum(states), electrons)]
assert abs(E0_filled / E0 - 1) < 5e-3

# Finite temperature: root of the explicit Fermi sum against the formula.
temperatures = [77.0, 300.0, 600.0, 1000.0]
mu_counted = {T: mu_from_states(T) for T in temperatures}
for T in temperatures:
    assert abs(mu_counted[T] - mu_formula(T)) < 1e-5
assert np.all(np.diff([mu_counted[T] for T in temperatures]) < 0)

# Slope of mu with temperature: derived expression against the Fermi sum.
kT = K_B * T_room
x = E0 / kT
slope = K_B * (np.log(-np.expm1(-x)) - x / np.expm1(x))
slope_counted = (mu_from_states(301.0) - mu_from_states(299.0)) / 2
assert abs(slope_counted / slope - 1) < 1e-4

# Fermi integral over a constant density of states, by quadrature.
for mu_test in (-40.0, 5.0, 60.0):
    integral = quad(lambda E: expit((mu_test - E) / kT), 0, 60 * kT,
                    epsabs=1e-10, epsrel=1e-10, limit=200)[0]
    assert abs(integral - kT * np.log1p(np.exp(mu_test / kT))) < 1e-7

# The drop of mu equals the hole tail cut off by the subband bottom.
mu_room = mu_formula(T_room)
eta = mu_room / kT
missing_tail = quad(lambda E: expit((E - mu_counted[T_room]) / kT),
                    -60 * kT, 0, epsabs=1e-10, limit=200)[0]
assert abs(missing_tail - (E0 - mu_counted[T_room])) < 1e-5

# Occupation of the bottom state.
bottom_occupation = -np.expm1(-x)
assert abs(expit(mu_counted[T_room] / kT) - bottom_occupation) < 1e-6

# Low temperature: the leading correction is exponentially small.
kT_cold = K_B * 77.0
cold_drop = kT_cold * np.exp(-E0 / kT_cold)
assert abs((E0 - mu_counted[77.0]) / cold_drop - 1) < 0.01

# High temperature: the Boltzmann value is low by E0/2.
mu_boltzmann = kT * np.log(x)
T_hot = 1e5
gap_hot = mu_formula(T_hot) - K_B * T_hot * np.log(E0 / (K_B * T_hot))
assert abs(gap_hot / (E0 / 2) - 1) < 2e-3

# Temperature at which mu reaches the subband bottom.
T_cross = E0 / (K_B * np.log(2))
assert abs(electrons_in_square(0.0, T_cross) / electrons - 1) < 1e-6

# Higher subbands of an infinite well: spacing checked by diagonalization.
width = 10e-9
well_unit = np.pi**2 * const.hbar**2 / (2 * mass * width**2) / MEV
spacing = 3 * well_unit
points = 800
hop = const.hbar**2 / (2 * mass * (width / (points + 1))**2) / MEV
well_levels = eigh_tridiagonal(np.full(points, 2 * hop),
                               np.full(points - 1, -hop),
                               eigvals_only=True, select='i',
                               select_range=(0, 1))
assert abs((well_levels[1] - well_levels[0]) / spacing - 1) < 2e-5

offsets = well_unit * (np.arange(1, 7)**2 - 1)


def subband_densities(mu):
    return dos * kT * np.log1p(np.exp((mu - offsets) / kT))


mu_many = brentq(lambda mu: subband_densities(mu).sum() / density - 1,
                 -200.0, 200.0, xtol=1e-10)
upper_share = subband_densities(mu_many)[1:].sum() / density
assert 0 < mu_room - mu_many < 0.5

# The two values claimed for the exercise.
assert round(E0) == 36 and round(mu_room) == 28

print(f"effective mass / electron mass        {mass_ratio:.3f}")
print(f"sheet density n                       {density_cm2:.2e} cm^-2")
print(f"density of states D                   {dos * 1e-4:.4e} meV^-1 cm^-2")
print(f"E0 = n/D (0 K)                        {E0:.3f} meV")
print(f"E0 in joules                          {E0 * MEV:.4e} J")
print(f"E0 from filling explicit states       {E0_filled:.3f} meV")
print(f"side of the periodic square           {side * 1e6:.1f} micrometre")
print(f"electrons in the square               {electrons:.0f}")
print(f"temperature T                         {T_room:.0f} K")
print(f"kT                                    {kT:.3f} meV")
print(f"D kT                                  {dos * kT * 1e-4:.4e} cm^-2")
print(f"x = n/(D kT)                          {x:.4f}")
print(f"exp(x)                                {np.exp(x):.4f}")
print(f"exp(x) - 1                            {np.expm1(x):.4f}")
print(f"eta = ln(exp(x) - 1)                  {eta:.4f}")
print(f"mu at 300 K                           {mu_room:.3f} meV")
print(f"mu at 300 K in joules                 {mu_room * MEV:.4e} J")
for T in temperatures:
    print(f"mu at {T:4.0f} K: formula, Fermi sum      "
          f"{mu_formula(T):.4f}, {mu_counted[T]:.4f} meV")
print(f"drop E0 - mu at 300 K                 {E0 - mu_room:.3f} meV")
print(f"missing hole tail at 300 K            {missing_tail:.3f} meV")
print(f"slope dmu/dT at 300 K                 {slope:.4f} meV/K")
print(f"occupation of bottom state at 300 K   {bottom_occupation:.4f}")
print(f"drop E0 - mu at 77 K                  {E0 - mu_formula(77.0):.4f} meV")
print(f"leading estimate of drop at 77 K      {cold_drop:.4f} meV")
print(f"Boltzmann value of mu at 300 K        {mu_boltzmann:.3f} meV")
print(f"mu minus Boltzmann value at 300 K     {mu_room - mu_boltzmann:.3f} meV")
print(f"E0/2                                  {E0 / 2:.3f} meV")
print(f"temperature where mu = 0              {T_cross:.1f} K")
print(f"model well width                      {width * 1e9:.1f} nm")
print(f"second minus first subband            {spacing:.2f} meV")
print(f"mu at 300 K with six subbands         {mu_many:.3f} meV")
print(f"shift of mu by higher subbands        {mu_many - mu_room:.3f} meV")
print(f"share of electrons in higher subbands {100 * upper_share:.3f} percent")
print("PASS")
```

Output:

```
effective mass / electron mass        0.067
sheet density n                       1.00e+12 cm^-2
density of states D                   2.7988e+10 meV^-1 cm^-2
E0 = n/D (0 K)                        35.730 meV
E0 in joules                          5.7245e-21 J
E0 from filling explicit states       35.751 meV
side of the periodic square           2.0 micrometre
electrons in the square               40000
temperature T                         300 K
kT                                    25.852 meV
D kT                                  7.2355e+11 cm^-2
x = n/(D kT)                          1.3821
exp(x)                                3.9832
exp(x) - 1                            2.9832
eta = ln(exp(x) - 1)                  1.0930
mu at 300 K                           28.256 meV
mu at 300 K in joules                 4.5271e-21 J
mu at   77 K: formula, Fermi sum      35.6991, 35.6991 meV
mu at  300 K: formula, Fermi sum      28.2560, 28.2560 meV
mu at  600 K: formula, Fermi sum      -0.2180, -0.2180 meV
mu at 1000 K: formula, Fermi sum      -57.3842, -57.3842 meV
drop E0 - mu at 300 K                 7.474 meV
missing hole tail at 300 K            7.474 meV
slope dmu/dT at 300 K                 -0.0648 meV/K
occupation of bottom state at 300 K   0.7489
drop E0 - mu at 77 K                  0.0305 meV
leading estimate of drop at 77 K      0.0304 meV
Boltzmann value of mu at 300 K        8.365 meV
mu minus Boltzmann value at 300 K     19.891 meV
E0/2                                  17.865 meV
temperature where mu = 0              598.2 K
model well width                      10.0 nm
second minus first subband            168.37 meV
mu at 300 K with six subbands         28.104 meV
shift of mu by higher subbands        -0.152 meV
share of electrons in higher subbands 0.318 percent
PASS
```
